# Nonlocal conductivity of a clean one-channel wire with linear dispersion: test program

```python
"""Nonlocal conductivity of a clean one-channel spinless wire.
Result under test: sigma(x,x';omega) = (e^2/h) exp(i omega |x-x'|/v),
for time factor exp(-i omega t), v = Fermi velocity, E = total field.
zeta = hbar*(omega + i*eta): complex photon energy, eta = slow switching rate.
Lattice chains use hopping 'hop'; their conductivity is found by applying a
real potential step on one bond and computing the current on another bond.
Energies in meV and lengths in nm in the material example."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import expit


def chain_response(hop, sites, mu, kT, zetas, steps):
    """Current per unit potential drop, in e^2/h, 'steps' bonds from the drop."""
    levels, modes = eigh_tridiagonal(np.full(sites, 2.0 * hop),
                                     np.full(sites - 1, -float(hop)))
    filled = expit((mu - levels) / kT)
    drop = sites // 2 - 1
    right = modes[drop + 1:]
    potential = -(right.T @ right)
    gap = levels[None, :] - levels[:, None]
    weight = (filled[:, None] - filled[None, :]) * potential
    bonds = drop + np.array(steps)
    after, before = modes[bonds + 1], modes[bonds]
    results = []
    for zeta in zetas:
        kernel = weight / (zeta - gap)
        current = 1j * hop * (np.sum((after @ kernel) * before, axis=1)
                              - np.sum((before @ kernel) * after, axis=1))
        results.append(2 * np.pi * current)
    return results


def fourier(func, X):
    """Integral over all q of func(q) exp(i q X), X nonzero."""
    def even(q):
        return func(q) + func(-q)

    def odd(q):
        return func(q) - func(-q)

    def half_line(g, kind):
        re = quad(lambda q: g(q).real, 0, np.inf, weight=kind,
                  wvar=abs(X), limlst=200)[0]
        im = quad(lambda q: g(q).imag, 0, np.inf, weight=kind,
                  wvar=abs(X), limlst=200)[0]
        return re + 1j * im
    return half_line(even, 'cos') + 1j * np.sign(X) * half_line(odd, 'sin')


# Occupation integral: equals q at any temperature
occupation_error = 0.0
for temp in (0.2, 2.0):
    for q in (0.7, 3.0):
        area = quad(lambda k: expit(-k / temp) - expit(-(k + q) / temp),
                    -80, 80, points=[-q, 0.0], limit=400)[0]
        occupation_error = max(occupation_error, abs(area - q))
assert occupation_error < 1e-6

# One chiral branch responds only downstream of the field
v_test, w_test = 1.3, 1.0 + 0.3j
branch_error = 0.0
for X in (1.5, -1.5, 3.2):
    value = 1j * v_test / (2 * np.pi) * fourier(
        lambda q: 1 / (w_test - v_test * q), X)
    expected = np.exp(1j * w_test * X / v_test) if X > 0 else 0.0
    branch_error = max(branch_error, abs(value - expected))
assert branch_error < 1e-5

# Coulomb repulsion: response to the external field, g = V/(pi hbar v)
g_test = 0.8


def external_response(q):
    total = 2j * v_test * w_test / (w_test**2 - (v_test * q)**2)
    return total / (1 + 1j * q**2 * (g_test * v_test / 2) * total / w_test)


u_test = v_test * np.sqrt(1 + g_test)
coulomb_error = 0.0
for X in (1.5, -2.5):
    value = fourier(external_response, X) / (2 * np.pi)
    expected = v_test / u_test * np.exp(1j * w_test * abs(X) / u_test)
    coulomb_error = max(coulomb_error, abs(value - expected))
assert coulomb_error < 1e-5

# Half-filled lattice chain, hop = 1, velocity 2 (sites x hop / hbar)
steps = [0, -40, -10, 10, 20, 40, 41, 80]
zetas = [0.08 + 0.04j, 0.04 + 0.02j]
found = chain_response(1.0, 1200, 2.0, 1e-9, zetas, steps)
errors = [np.abs(s - np.exp(1j * z * np.abs(steps) / 2.0))
          for s, z in zip(found, zetas)]
far_error = errors[1][1:].max()
assert far_error < 0.01
assert errors[1][0] < 0.75 * errors[0][0]

# dc Greenwood trace in an infinite chain, segment joined to perfect leads
size, dc_values = 40, []
for ka in (0.3, 1.2, 2.5):
    h_seg = -(np.eye(size, k=1) + np.eye(size, k=-1)).astype(complex)
    h_seg[0, 0] = h_seg[-1, -1] = -np.exp(1j * ka)
    green = np.linalg.inv(-2 * np.cos(ka) * np.eye(size) - h_seg)
    spectral = 1j * (green - green.conj().T) / (2 * np.pi)

    def bond_current(b):
        op = np.zeros((size, size), complex)
        op[b + 1, b], op[b, b + 1] = 1j, -1j
        return op
    for b1, b2 in ((5, 5), (5, 6), (5, 17), (30, 8), (2, 37)):
        trace = np.trace(bond_current(b1) @ spectral
                         @ bond_current(b2) @ spectral)
        dc_values.append((2 * np.pi**2 * trace).real)
dc_error = np.max(np.abs(np.array(dc_values) - 1))
assert dc_error < 1e-9

# InSb quantum-well wire; rough typical material values, chosen conditions
mass_ratio, g_factor, field_T, temperature = 0.014, 40.0, 6.0, 2.0
fermi, subband, gap_insb = 7.0, 15.0, 235.0
mobility, alpha, eps_r = 2.0e5, 20.0, 16.8
gate_distance, wire_radius, distance = 100.0, 20.0, 300.0
meV = sc.e * 1e-3
mass = mass_ratio * sc.m_e
hbar2_m = sc.hbar**2 / mass / meV * 1e18
kF = np.sqrt(2 * fermi / hbar2_m)
hbar_v = hbar2_m * kF
velocity = hbar_v * meV * 1e-9 / sc.hbar
kT = sc.k * temperature / meV
zeeman = g_factor * sc.physical_constants['Bohr magneton'][0] * field_T / meV
assert fermi < min(zeeman, subband)
G0 = sc.e**2 / sc.h * 1e6
freqs = np.array([1.0, 10.0, 100.0])
photon = sc.h * freqs * 1e9 / meV
phases = photon * distance / hbar_v
sigma = G0 * np.exp(1j * phases)
freq_dc = 0.01 * velocity / (2 * np.pi * distance * 1e-9) / 1e9

# Parabolic band on a fine lattice against the linearized formula
damp_length = 1000.0
zeta = photon[2] + 1j * hbar_v / damp_length
separations = np.array([30.0, 150.0, 300.0])


def wire(spacing, length):
    return chain_response(hbar2_m / (2 * spacing**2),
                          int(round(length / spacing)), fermi, kT, [zeta],
                          np.rint(separations / spacing).astype(int))[0]


best = wire(6.0, 9600.0)
spacing_shift = np.max(np.abs(wire(7.5, 9600.0) - best))
length_shift = np.max(np.abs(wire(6.0, 7200.0) - best))
formula = np.exp(1j * zeta * separations / hbar_v)
band_error = np.abs(best - formula)
assert band_error.max() < 0.05
assert spacing_shift < 0.02 and length_shift < 0.02

# Uniform field: integrated kernel against free acceleration of density kF/pi
grid = np.linspace(0, 25000, 200001)
kernel = np.exp(1j * zeta * grid / hbar_v)
integrated = 2 * np.sum((kernel[1:] + kernel[:-1]) / 2) * (grid[1] - grid[0])
free = 2j * np.pi * (kF / np.pi) * hbar2_m / zeta
uniform_error = abs(integrated / free - 1)
assert uniform_error < 1e-5

# Sizes of neglected effects
repulsion = (sc.e / (2 * np.pi * sc.epsilon_0 * eps_r) * 1e12
             * np.log(2 * gate_distance / wire_radius))
speedup = np.sqrt(1 + repulsion / (np.pi * hbar_v))
tau = mobility * 1e-4 * mass / sc.e
path = velocity * tau * 1e9
transmission = 1 / (1 + distance / (2 * path))
soc = alpha**2 / (hbar2_m * np.hypot(zeeman / 2, alpha * kF))
kane = 1 - np.sqrt(1 + fermi / gap_insb) / (1 + 2 * fermi / gap_insb)
next_band = np.exp(-(min(zeeman, subband) - fermi) / kT)
thermal_spread = np.pi / np.sqrt(3) * kT / (2 * fermi)

print(f"occupation integral, largest error: {occupation_error:.1e}")
print(f"one-branch Fourier integral, largest error: {branch_error:.1e}")
print(f"Coulomb response formula, largest error: {coulomb_error:.1e}")
print(f"half-filled chain, 10-80 bonds away, error: {far_error:.5f} e^2/h")
print(f"same chain, zero separation, zeta/hop=0.08+0.04i: {errors[0][0]:.5f} e^2/h")
print(f"same, zeta/hop=0.04+0.02i: {errors[1][0]:.5f} e^2/h")
print(f"dc trace, largest deviation from e^2/h: {dc_error:.1e} e^2/h")
print(f"uniform-field check, relative error: {uniform_error:.1e}")
print(f"InSb mass: {mass_ratio} m_e; g factor size: {g_factor:.0f}")
print(f"magnetic field: {field_T:.1f} T; temperature: {temperature:.1f} K")
print(f"Fermi energy: {fermi:.1f} meV; Zeeman splitting: {zeeman:.2f} meV")
print(f"subband spacing: {subband:.1f} meV; kT: {kT:.3f} meV")
print(f"Fermi wave number: {kF:.4f} 1/nm; density: {kF/np.pi*1e3:.2f} 1/um")
print(f"Fermi velocity: {velocity:.3e} m/s; hbar v: {hbar_v:.1f} meV nm")
print(f"e^2/h: {G0:.3f} uS; separation: {distance:.0f} nm")
for f, en, ph, s in zip(freqs, photon, phases, sigma):
    print(f"{f:.0f} GHz: photon {en:.4f} meV, phase {ph:.4f} rad, "
          f"sigma {s.real:.3f}{s.imag:+.3f}i uS")
print(f"transit time: {distance*1e-9/velocity*1e12:.3f} ps")
print(f"frequency for phase 0.01 rad: {freq_dc:.2f} GHz")
print(f"current amplitude for 0.1 mV local drop: {G0*0.1:.3f} nA")
print(f"damping length in band test: {damp_length:.0f} nm; "
      f"hbar eta: {zeta.imag:.4f} meV")
for X, s, p, d in zip(separations, best, formula, band_error):
    print(f"100 GHz, {X:.0f} nm: band {s.real:.4f}{s.imag:+.4f}i, "
          f"formula {p.real:.4f}{p.imag:+.4f}i, gap {d:.4f} e^2/h")
print(f"shift, lattice spacing 7.5 to 6 nm: {spacing_shift:.5f} e^2/h")
print(f"shift, chain length 7200 to 9600 nm: {length_shift:.5f} e^2/h")
print(f"permittivity: {eps_r}; gate distance: {gate_distance:.0f} nm; "
      f"wire radius: {wire_radius:.0f} nm")
print(f"Coulomb strength V: {repulsion:.1f} meV nm; u/v: {speedup:.3f}; "
      f"K: {1/speedup:.3f}")
print(f"100 GHz phase with Coulomb velocity u: {phases[2]/speedup:.4f} rad")
print(f"mobility: {mobility:.1e} cm2/Vs; scattering time: {tau*1e12:.2f} ps")
print(f"v times scattering time: {path:.0f} nm; "
      f"dc transmission over {distance:.0f} nm: {transmission:.3f}")
print(f"spin-orbit strength: {alpha:.0f} meV nm; "
      f"velocity reduction: {100*soc:.2f} %")
print(f"band gap: {gap_insb:.0f} meV; nonparabolic velocity reduction, confinement energy omitted: "
      f"{100*kane:.2f} %")
print(f"Boltzmann factor of next band: {next_band:.1e}")
print(f"thermal velocity spread: {100*thermal_spread:.2f} %")
print(f"photon/Fermi energy at 100 GHz: {photon[2]/fermi:.4f}")
print("done: every assertion held")
```

Output:

```
occupation integral, largest error: 2.0e-13
one-branch Fourier integral, largest error: 1.2e-11
Coulomb response formula, largest error: 3.0e-12
half-filled chain, 10-80 bonds away, error: 0.00211 e^2/h
same chain, zero separation, zeta/hop=0.08+0.04i: 0.01601 e^2/h
same, zeta/hop=0.04+0.02i: 0.00778 e^2/h
dc trace, largest deviation from e^2/h: 3.3e-15 e^2/h
uniform-field check, relative error: 4.2e-09
InSb mass: 0.014 m_e; g factor size: 40
magnetic field: 6.0 T; temperature: 2.0 K
Fermi energy: 7.0 meV; Zeeman splitting: 13.89 meV
subband spacing: 15.0 meV; kT: 0.172 meV
Fermi wave number: 0.0507 1/nm; density: 16.14 1/um
Fermi velocity: 4.194e+05 m/s; hbar v: 276.0 meV nm
e^2/h: 38.740 uS; separation: 300 nm
1 GHz: photon 0.0041 meV, phase 0.0045 rad, sigma 38.740+0.174i uS
10 GHz: photon 0.0414 meV, phase 0.0449 rad, sigma 38.701+1.741i uS
100 GHz: photon 0.4136 meV, phase 0.4495 rad, sigma 34.893+16.832i uS
transit time: 0.715 ps
frequency for phase 0.01 rad: 2.22 GHz
current amplitude for 0.1 mV local drop: 3.874 nA
damping length in band test: 1000 nm; hbar eta: 0.2760 meV
100 GHz, 30 nm: band 0.9673+0.0467i, formula 0.9695+0.0436i, gap 0.0038 e^2/h
100 GHz, 150 nm: band 0.8364+0.1944i, formula 0.8391+0.1918i, gap 0.0037 e^2/h
100 GHz, 300 nm: band 0.6630+0.3243i, formula 0.6672+0.3219i, gap 0.0049 e^2/h
shift, lattice spacing 7.5 to 6 nm: 0.00269 e^2/h
shift, chain length 7200 to 9600 nm: 0.00144 e^2/h
permittivity: 16.8; gate distance: 100 nm; wire radius: 20 nm
Coulomb strength V: 394.7 meV nm; u/v: 1.206; K: 0.829
100 GHz phase with Coulomb velocity u: 0.3726 rad
mobility: 2.0e+05 cm2/Vs; scattering time: 1.59 ps
v times scattering time: 668 nm; dc transmission over 300 nm: 0.817
spin-orbit strength: 20 meV nm; velocity reduction: 1.05 %
band gap: 235 meV; nonparabolic velocity reduction, confinement energy omitted: 4.23 %
Boltzmann factor of next band: 4.3e-18
thermal velocity spread: 2.23 %
photon/Fermi energy at 100 GHz: 0.0591
done: every assertion held
```
